\section*{Binding Energy and Bohr Radius of an Exciton in GaAs}

\section*{Question}

I have to find the binding energy and the effective Bohr radius of an exciton in GaAs. I am given a reduced mass of 0.058 free-electron masses and a relative permittivity of 12.9. I know that the answer is ``hydrogen with changed constants'', but I am stuck on how the constants enter. Does the energy carry one power of the permittivity or two? Why does the reduced mass appear, when both particles move? What is the ``radius'' a radius of? And does the result mean anything in a chip at room temperature?

\section*{Answer}

\subsection*{The model and its two coordinates}

Take one electron and one hole with masses $m_e$ and $m_h$, in units of the free-electron mass $m_0$. Assume that each band is isotropic, parabolic and nondegenerate, and that the crystal weakens the attraction by a constant factor $\epsilon$. Leave out electron--hole exchange. With $C=e^2/(4\pi\epsilon_0)$, and energies measured from the band gap,
\begin{equation}
H=-\frac{\hbar^2}{2m_em_0}\nabla_e^2-\frac{\hbar^2}{2m_hm_0}\nabla_h^2-\frac{C}{\epsilon|\mathbf r_e-\mathbf r_h|}.
\end{equation}

The attraction depends on the separation alone, so use $x=x_e-x_h$ and $X=(m_ex_e+m_hx_h)/M$, with $M=m_e+m_h$, and likewise for the other two directions. The chain rule gives
\begin{equation}
\partial_{x_e}=\frac{m_e}{M}\partial_X+\partial_x,\qquad
\partial_{x_h}=\frac{m_h}{M}\partial_X-\partial_x .
\end{equation}
Square each and divide by its mass:
\begin{align}
\frac{1}{m_e}\partial_{x_e}^2&=\frac{m_e}{M^2}\partial_X^2+\frac{2}{M}\partial_X\partial_x+\frac1{m_e}\partial_x^2,\\
\frac{1}{m_h}\partial_{x_h}^2&=\frac{m_h}{M^2}\partial_X^2-\frac{2}{M}\partial_X\partial_x+\frac1{m_h}\partial_x^2 .
\end{align}
In the sum the mixed terms cancel, leaving $\partial_X^2/M+\partial_x^2/\mu$ with
\begin{equation}
\frac1\mu=\frac1{m_e}+\frac1{m_h}.
\end{equation}
The pair as a whole moves freely with mass $M$. Its internal motion is that of one particle of mass $\mu m_0$, which is why the reduced mass appears. From here on the pair is at rest.

\subsection*{Where the powers of the permittivity come from}

Write the separation as $\mathbf r=a_*\mathbf s$, with $a_*$ still free. The internal Hamiltonian becomes
\begin{equation}
H=\frac{\hbar^2}{\mu m_0a_*^2}\left(-\frac12\nabla_s^2\right)-\frac{C}{\epsilon a_*}\frac1s .
\end{equation}
Choose $a_*$ so that the two prefactors are equal. With the hydrogen Bohr radius $a_0=\hbar^2/(m_0C)$,
\begin{equation}
a_*=\frac{\hbar^2\epsilon}{\mu m_0C}=a_0\frac{\epsilon}{\mu}.
\end{equation}
The common prefactor is then
\begin{equation}
\frac{C}{\epsilon a_*}=\frac{C}{a_0}\frac{\mu}{\epsilon^2}=2\,\mathrm{Ry}\,\frac{\mu}{\epsilon^2},\qquad \mathrm{Ry}=\frac{C}{2a_0}.
\end{equation}
So the energy carries two powers of $\epsilon$. One is the weaker attraction at a given distance; the other is the larger distance at which the pair settles. What remains is $h=-\tfrac12\nabla_s^2-1/s$, with no material constant in it.

\subsection*{The lowest level}

Let $\psi$ be real; for a complex function the argument applies to the real and imaginary parts separately. Expand a square that cannot be negative:
\begin{equation}
\frac12\int|\nabla\psi+\hat{\mathbf s}\psi|^2
=\frac12\int|\nabla\psi|^2+\frac12\int\hat{\mathbf s}\cdot\nabla(\psi^2)+\frac12\int\psi^2 .
\end{equation}
Integrate the middle term by parts. The surface terms vanish at infinity for a bound state, and at the origin because a small sphere has vanishing area. Since $\nabla\cdot\hat{\mathbf s}=2/s$, the middle term equals $-\int\psi^2/s$. The right side is therefore $\langle h\rangle+\tfrac12$ for normalized $\psi$, and
\begin{equation}
\langle h\rangle\ge-\frac12 .
\end{equation}
Equality requires $\nabla\psi=-\hat{\mathbf s}\psi$. Such a function does not depend on angle and falls as $e^{-s}$. Because $\int_0^\infty4\pi s^2e^{-2s}ds=\pi$, the normalized ground state is $\psi=e^{-s}/\sqrt\pi$. Its energy is $-\tfrac12$ of the unit $2\,\mathrm{Ry}\,\mu/\epsilon^2$, so the binding energy is
\begin{equation}
E_b=\mathrm{Ry}\,\frac{\mu}{\epsilon^2}.
\end{equation}

\subsection*{The numbers}

\begin{align}
E_b&=13.60569\ \mathrm{eV}\times\frac{0.058}{12.9^2}=4.74\ \mathrm{meV},\\
a_*&=0.0529177\ \mathrm{nm}\times\frac{12.9}{0.058}=11.8\ \mathrm{nm}.
\end{align}
In atomic units these are $1.74\times10^{-4}$ hartree and 222 bohr.

To see what the radius measures, use the radial probability density $4s^2e^{-2s}$ and $\int_0^\infty s^ne^{-2s}ds=n!/2^{n+1}$:
\begin{equation}
\left\langle\frac1s\right\rangle=4\cdot\frac14=1,\qquad
\langle s\rangle=4\cdot\frac{6}{16}=\frac32 .
\end{equation}
The density peaks where $2s-2s^2=0$, at $s=1$. So $a_*$ is the most probable electron--hole separation, and also the inverse of the mean inverse separation. The mean separation is larger, 17.7 nm. None of these is the distance of a particle from the centre of mass.

Solving the radial equation on a grid, directly in nm and meV, gives a binding energy of 4.7416 meV and $1/\langle1/r\rangle=11.772$ nm, in agreement with the formulas. The numerical output after this answer lists these and most of the values used below.

The radius is about 21 lattice constants (0.565 nm, a rough value). This supports treating the crystal as a smooth medium with band masses.

\subsection*{The light hole: the main correction for GaAs}

The formula is as good as its assumptions. GaAs satisfies none of them exactly, but the one that matters most here is that the bands are nondegenerate. With a rough electron mass of 0.067, the given $\mu$ implies a hole mass of 0.432:
\begin{equation}
\frac1{m_h}=\frac1{0.058}-\frac1{0.067}=\frac1{0.432}.
\end{equation}
That is a heavy hole. At the top of the valence band a light-hole band, with mass roughly 0.08, has the same energy, and the Coulomb attraction mixes the two.

A spherical four-band model shows how much this matters. The hole carries angular momentum $J=3/2$. Its component along the wave vector $\mathbf k$ is $\pm3/2$ for a heavy hole and $\pm1/2$ for a light one. The operator
\begin{equation}
D=\frac54-(\mathbf J\cdot\hat{\mathbf k})^2
\end{equation}
is therefore $-1$ for heavy and $+1$ for light holes, so $D^2=1$. Let $\mu_H$ and $\mu_L$ be the reduced masses of the electron with each hole. The kinetic energy of the pair is
\begin{equation}
T=\frac{\hbar^2k^2}{2m_0}(A+BD),\qquad
A,B=\frac12\left(\frac1{\mu_L}\pm\frac1{\mu_H}\right),
\end{equation}
with the plus sign for $A$. Here $1/A=0.0448$ and $\beta=B/A=0.228$.

Two bounds on the binding follow at once. Since $D\ge-1$ and $A-B=1/\mu_H$, no state has less kinetic energy than a heavy-hole pair with the same distribution of $k$. The binding is thus at most 4.74 meV. For the other side, take a trial state with an isotropic envelope and a fixed spin state $\chi$. The average of $(\mathbf J\cdot\hat{\mathbf k})^2$ over directions is $J(J+1)/3=5/4$, so $D$ averages to zero. What remains is hydrogen with inverse mass $A$:
\begin{equation}
4.742\ \mathrm{meV}\times\frac{0.04478}{0.058}=3.66\ \mathrm{meV}.
\end{equation}
A trial state cannot lie below the true ground state, so the binding in this model is at least 3.66 meV.

The trial state can be improved. Applied to $f(k)\chi$, the kinetic energy produces a part proportional to $D\chi$, so let the state be $[f(k)+g(k)D]\chi$. Because $D^2=1$,
\begin{equation}
(A+BD)(f+gD)=(Af+Bg)+(Bf+Ag)D ,
\end{equation}
and nothing new appears. $D$ is quadratic in $\hat{\mathbf k}$ with zero angular average, so $gD$ is a d wave ($l=2$), while $f$ is an s wave ($l=0$). The Coulomb attraction preserves $l$. In the length and energy units belonging to the mass $1/A$, the equations close:
\begin{align}
\tfrac12k^2(f+\beta g)+V_0f&=Ef,\\
\tfrac12k^2(g+\beta f)+V_2g&=Eg,
\end{align}
where $V_l$ is the action of $-1/s$ on a wave of angular momentum $l$.

These can be solved with radial functions $s^le^{-\alpha s^2}$. The Fourier transform of the s function is $e^{-k^2/4\alpha}/(2\alpha)^{3/2}$. For the d function, each factor of a coordinate becomes $i\partial_k$; two derivatives give $-k_ik_j/(2\alpha)^2$ plus a term in $\delta_{ij}$, which drops out of a d wave. The overall minus sign can be absorbed in $g$ and does not change the levels. With $I(n,p)=\int_0^\infty t^ne^{-pt^2}dt$, the matrix elements between $(l,\alpha)$ and $(l',\alpha')$ are
\begin{align}
S&=\delta_{ll'}I(2l+2,\alpha+\alpha'),\\
V&=-\delta_{ll'}I(2l+1,\alpha+\alpha'),\\
T&=\frac{b_{ll'}}2\,\frac{I\!\left(l+l'+4,\frac1{4\alpha}+\frac1{4\alpha'}\right)}{(2\alpha)^{l+3/2}(2\alpha')^{l'+3/2}},
\end{align}
where $b_{ll'}$ is 1 for $l=l'$ and $\beta$ otherwise. Sixteen exponents $0.01\times2.2^j$, $j=0,\dots,15$, in each channel give a binding of 3.84 meV. This is 19\% below the simple result, and between the two bounds.

\subsection*{Which permittivity?}

The value 12.9 includes the displacement of the ions. Electrons alone screen with a smaller permittivity, roughly $\epsilon_\infty=10.9$. Using that at all distances, with $\mu=0.058$ held fixed, would give 6.64 meV, so the choice matters.

The Haken potential is a model that interpolates between the two:
\begin{equation}
V(r)=-\frac{C}{\epsilon r}-\frac{C}{2r}\left(\frac1{\epsilon_\infty}-\frac1\epsilon\right)\left(e^{-r/R_e}+e^{-r/R_h}\right).
\end{equation}
For small $r$ it tends to $-C/(\epsilon_\infty r)$ and for large $r$ to $-C/(\epsilon r)$. The lengths are $R_i=\sqrt{\hbar^2/(2m_im_0\hbar\omega)}$. With a rough optical phonon energy $\hbar\omega=36$ meV they are 4.0 nm for the electron and 1.6 nm for the heavy hole, both well below $a_*$.

To first order, each exponential contributes through
\begin{equation}
\left\langle\frac{e^{-r/R}}r\right\rangle
=\frac4{a_*^3}\int_0^\infty r\,e^{-(2/a_*+1/R)r}dr
=\frac1{a_*(1+a_*/2R)^2}.
\end{equation}
The binding rises by 0.18 meV; solving the radial equation with the full potential gives 0.19 meV. Within this model, using 12.9 throughout is thus an error of about 4\%.

\subsection*{Is the band parabolic enough?}

Let $\varepsilon=\hbar^2k^2/(2m_em_0)$, and let the conduction band follow $E(1+E/E_g)=\varepsilon$. For $E\ll E_g$ this gives $E\approx\varepsilon-\varepsilon^2/E_g$, so the binding rises by $\langle\varepsilon^2\rangle/E_g$.

Since $\hbar^2/(2\mu m_0a_*^2)=E_b$, we have $\varepsilon=E_b(\mu/m_e)p^2$ with $p=ka_*$. For the ground state $\nabla^2\psi=(1-2/s)\psi$, and $\langle1/s^2\rangle=4\int_0^\infty e^{-2s}ds=2$, so
\begin{equation}
\langle p^4\rangle=\left\langle\left(1-\frac2s\right)^2\right\rangle=1-4+8=5 .
\end{equation}
With a rough gap of 1.5 eV,
\begin{equation}
\frac{5(E_b\mu/m_e)^2}{E_g}=0.056\ \mathrm{meV},
\end{equation}
or about 1\% of $E_b$. This somewhat overstates the effect, because the expansion fails in the large-$k$ tail of the wave function.

\subsection*{What happens in a chip}

\textbf{Temperature.} At 300 K, $kT=25.9$ meV, which is 5.5 times $E_b$. The two are equal at 55 K. This compares energies; it does not give the fraction of pairs that are bound, and 55 K is not a sharp threshold.

\textbf{Electric field.} Along the direction in which a field $F$ pulls the pair apart, the potential energy is $U=-C/(\epsilon z)-eFz$. Setting $dU/dz=0$ gives $z=\sqrt{C/(\epsilon eF)}$, where the barrier top is $U=-2\sqrt{CeF/\epsilon}$. It comes down to the unshifted level $-E_b$ when
\begin{equation}
eF=\frac{\epsilon E_b^2}{4C}=\frac{E_b}{8a_*}.
\end{equation}
The second form uses $C/\epsilon=2E_ba_*$. The field is 0.50 kV/cm. It sets a scale: the pair can tunnel out at lower fields, and the shift of the level by the field has been neglected. For comparison, 1 V dropped across 1 $\mu$m is 10 kV/cm.

\textbf{Free carriers.} Suppose mobile carriers of charge $q=\pm e$ and mean density $n$ sit in a neutralizing background. In a weak potential $\phi$ their charge density changes by $qn(e^{-q\phi/kT}-1)\approx-ne^2\phi/kT$. Poisson's equation becomes
\begin{equation}
\nabla^2\phi=\frac{\phi}{\lambda^2},\qquad \lambda^2=\frac{\epsilon\epsilon_0kT}{ne^2},
\end{equation}
and the attraction changes from $1/r$ to $e^{-r/\lambda}/r$. At $n=10^{17}$ cm$^{-3}$ and 300 K, $\lambda=13.6$ nm, close to $a_*$.

A trial function $e^{-bs}$ shows that a bound level survives. Its kinetic energy is $b^2/2$, and with $\kappa=a_*/\lambda$,
\begin{equation}
\langle h\rangle=\frac{b^2}2-4b^3\int_0^\infty s\,e^{-(2b+\kappa)s}ds
=\frac{b^2}2-\frac{4b^3}{(2b+\kappa)^2}.
\end{equation}
Minimizing over $b$ guarantees a binding of at least 0.215 meV; the radial solution gives 0.29 meV, about one sixteenth of $E_b$. These values use the heavy-hole mass alone. So close to the disappearance of the level the result is very sensitive to the mass: in the four-band model, at the same $\lambda$, only about 0.035 meV is left. This is for one kind of carrier. If electrons and holes are both present, each at this density, $1/\lambda^2$ doubles and $\lambda$ falls to 9.6 nm. The model then has no bound level left, but only just: numerically, the last one disappears at $\lambda=0.84\,a_*=9.9$ nm. The estimate assumes that the carriers respond as a static, classical gas. For electrons, $n$ is 0.23 of the effective density of states of the conduction band, so classical statistics are fair but not precise: Fermi statistics for the electrons lengthen $\lambda$ from 13.6 to 14.1 nm, which raises the heavy-hole binding from 0.29 to 0.35 meV, and from 9.6 to 9.8 nm when both carriers are present.

\subsection*{How to read 4.7 meV}

The masses, permittivities, gap and phonon energy used here are rough typical values for GaAs. The measured binding energy at low temperature in pure material is roughly 4 meV, somewhat below the simple result. The light-hole correction, a reduction of 0.9 meV, has the right sign and is comparable in size with the difference; the inputs are too rough for a closer comparison. In particular, 12.9 is a room-temperature permittivity; at low temperature it is nearer 12.4, which alone would raise the simple result to 5.1 meV and the four-band result to 4.2 meV. I have not added the corrections into one prediction, because each was computed separately, and the last two with the heavy-hole mass. Also left out are the dependence of the hole masses on crystal direction, the split-off valence band and exchange.

For the exercise, then, the answer is 4.7 meV and 12 nm. These are values for bulk GaAs; in a quantum well that holds both carriers within about 10 nm, confinement strengthens the binding and helps to hold the pair together against a field across the well. For a bulk layer in a device at 300 K the conditions matter more than the third digit: $kT$ exceeds the binding, a field of order 1 kV/cm is enough to pull the pair apart, and free carriers at $10^{17}$ cm$^{-3}$ remove most of the binding energy. The attraction still counts for unbound pairs: without free carriers, it raises the probability of finding the electron and hole at the same point by $2\pi\eta/(1-e^{-2\pi\eta})$, with $\eta=\sqrt{E_b/E}$ and $E$ the energy of relative motion. At $E=kT$ this is a factor of 2.9.

\section*{Numbers as computed}
\begin{verbatim}
Reduced mass: 0.058 m0
Static permittivity: 12.9
Rydberg energy: 13.60569 eV
Hydrogen Bohr radius: 0.0529177 nm
Exciton binding energy: 4.742 meV
Exciton binding energy: 0.0001743 hartree
Exciton Bohr radius: 11.77 nm
Exciton Bohr radius: 222.4 bohr
Grid binding energy: 4.7416 meV
Grid second-level binding: 1.185 meV
Grid inverse of mean 1/r: 11.772 nm
Grid mean separation: 17.66 nm
Electron mass, rough: 0.067 m0
Heavy-hole mass implied: 0.432 m0
Light-hole mass, rough: 0.08 m0
Average-band reduced mass: 0.04478 m0
Band-coupling ratio B/A: 0.228
Average-band binding (lower bound): 3.66 meV
Four-band binding: 3.84 meV
Four-band change: -19 percent
Fast permittivity, rough: 10.9
Optical phonon energy, rough: 36 meV
Binding / phonon energy: 0.132
Binding with fast permittivity only: 6.64 meV
Electron polaron length: 3.97 nm
Hole polaron length: 1.57 nm
Haken shift, first order: 0.18 meV
Haken shift, full solution: 0.19 meV
Band gap, rough: 1.5 eV
Fourth momentum moment, scaled: 5
Nonparabolic binding increase: 0.056 meV
Lattice constant, rough: 0.565 nm
Bohr radius / lattice constant: 20.8
Temperature of use: 300 K
Thermal energy kT: 25.85 meV
kT / binding energy: 5.45
Temperature where kT equals binding: 55 K
Barrier-top field: 0.504 kV/cm
Carrier density: 1e+17 cm^-3
Conduction-band effective density: 4.35e+17 cm^-3
Carrier / effective density: 0.23
Debye length: 13.6 nm
Carrier-screened binding: 0.29 meV
Its variational lower bound: 0.22 meV
\end{verbatim}
